\section*{Why resistance–charge products favour lighter drift-layer doping, and when they do not}

\section{Definitions and conventions}

A drift layer of thickness $W$ has uniform donor density $N$, relative permittivity $\kappa$ and constant mobility $\mu$. A heavily doped p-type region bounds it at $z=0$ and a heavily doped n-type contact at $z=W$. The layer is fully depleted at the blocking voltage $V$, where the field at $z=0$ has its permitted peak value $F$. Both $V$ and $F$ are held fixed while $N$ and $W$ vary. Donors are ionized, conduction is ohmic, and the built-in voltage and all resistance in series with the layer (contacts, channel, substrate) are neglected. The on-state current is taken to be carried by electrons alone, as in the drift layer of a MOSFET or Schottky diode. If the p-n junction itself conducts, as in a p-i-n diode, injected holes lower the resistance and store a charge of order $J\tau$, about 20 $\mu$C/cm$^2$ at 20 A/cm$^2$ and a lifetime of 1 $\mu$s. That is far above the charges considered here, and the results do not apply.

The algebra uses atomic units, $e=\hbar=m=1$ and $\varepsilon_0=1/4\pi$. Resistance times area is called $R$, and charges are magnitudes per unit area:
\begin{equation}
R=\frac{W}{\mu N},\qquad Q_d=NW,\qquad Q_t=\frac{\kappa F_j}{4\pi}.
\end{equation}
Here $Q_d$ is the donor charge of the layer. The terminal charge $Q_t$ is what the circuit supplies to raise the junction field from zero to $F_j$.

The two charges lead to different design rules. The product $RQ_d$ favours lighter doping without limit: it has a lower bound but no minimum at finite doping. The product $RQ_t$ has the same optimum as $R$ when the device switches at the full voltage $V$, and a modestly lighter one when it switches below $V$.

\section{The layer at fixed voltage and peak field}

Gauss's law makes the field fall linearly from the junction, $E(z)=F-4\pi Nz/\kappa$. Define its fractional fall across the layer by
\begin{equation}
x=\frac{4\pi NW}{\kappa F},\qquad 0<x\le1 .
\end{equation}
The upper limit is the layer whose field just reaches zero at the far contact. Integrating the field gives
\begin{equation}
V=FW-\frac{2\pi NW^2}{\kappa}=FW\left(1-\frac{x}{2}\right).
\end{equation}
Solving for $W$, and then using $N=\kappa Fx/(4\pi W)$,
\begin{equation}
W=\frac{V}{F(1-x/2)},\qquad
N=\frac{\kappa F^2}{4\pi V}\,x\left(1-\frac{x}{2}\right).
\label{eq:layer}
\end{equation}
Since $dN/dx\propto1-x$, doping rises with $x$ throughout the range, and smaller $x$ means lighter doping.

\section{The resistance optimum}

Dividing $W$ by $\mu N$ gives
\begin{equation}
R=\frac{4\pi V^2}{\mu\kappa F^3}\,\frac{1}{g(x)},\qquad
g(x)=x\left(1-\frac{x}{2}\right)^2 .
\end{equation}
The least resistance requires the largest $g$:
\begin{equation}
g'(x)=\left(1-\frac{x}{2}\right)^2-x\left(1-\frac{x}{2}\right)
=\left(1-\frac{x}{2}\right)\left(1-\frac{3x}{2}\right).
\end{equation}
The derivative changes from positive to negative at $x=2/3$. There $g=8/27$, so
\begin{equation}
W=\frac{3V}{2F},\qquad N=\frac{\kappa F^2}{9\pi V},\qquad
R_{\min}=\frac{27\pi V^2}{2\mu\kappa F^3}.
\end{equation}
Lighter doping leaves too few carriers; heavier doping makes the field fall faster and so requires a thicker layer. At $x=1$, $g=1/4$ and $R=(32/27)R_{\min}$.

\section{The donor-charge product}

Doping cancels from the product except through the thickness:
\begin{equation}
RQ_d=\frac{W}{\mu N}\,NW=\frac{W^2}{\mu}
=\frac{V^2}{\mu F^2(1-x/2)^2}.
\label{eq:donor}
\end{equation}
Its logarithmic derivative with respect to $x$ is $1/(1-x/2)>0$. The product therefore falls steadily as doping is reduced, towards the unattained bound $V^2/(\mu F^2)$. This belongs to a flat field, which holds $V$ in the least thickness, $V/F$. At the resistance optimum the product is $(3/2)^2=9/4$ times the bound.

The product also has a dynamical meaning. At current density $J$ the on-state voltage is $V_{\rm on}=JR$. If $t$ is the electron transit time, $Q_d=Jt$, and hence $RQ_d=V_{\rm on}t$. Minimizing it shortens the path, whatever the number of carriers.

The shift follows from
\begin{equation}
\frac{d\ln(RQ)}{dx}=\frac{d\ln R}{dx}+\frac{d\ln Q}{dx}.
\label{eq:criterion}
\end{equation}
At the resistance optimum the first term vanishes. A small reduction in doping then costs resistance only to second order, while it can change the charge to first order. The product improves towards lighter doping if $Q$ rises with doping there. Donor charge does, since $Q_d=\kappa Fx/4\pi$.

The missing minimum reflects a missing cost. $Q_d$ leaves out the charge $\kappa F(1-x)/4\pi$ on the far contact, whose product with $R$ diverges as $1/x$; including it restores a minimum, as the next section shows. Nor does the product account for area. A device of area $A$ has resistance $R/A$ and charge $QA$, so their product does not contain $A$. At fixed device resistance the area grows in proportion to $R$, which diverges as $N\to0$ in this model. Between two heavily doped n-type ends, electrons spilling into the layer cap it, near 9 $\Omega\,$cm$^2$ or some 170 times $R_{\min}$ for the silicon example below. If only $Q_d$ is counted, a practical doping must come from a limit on area or current.

\section{The charge supplied by the circuit}

At voltage $V$ the field lines ending on the p-type side start on the donors and on the far contact:
\begin{equation}
Q_t=NW+\frac{\kappa F(1-x)}{4\pi}=\frac{\kappa F}{4\pi}.
\end{equation}
Lighter doping moves charge from the donors to the contact without changing the total. With $Q_t$ constant, $RQ_t$ and $R$ share the optimum $x=2/3$.

Now let the device switch at $\lambda V$, with $0<\lambda\le1$, while the layer is still designed to hold $V$. Write $u=x/2$. If the layer is fully depleted at $\lambda V$, then $\lambda V=F_jW-2\pi NW^2/\kappa$. Dividing by $W$ and using $V/W=F(1-u)$ and $2\pi NW/\kappa=uF$,
\begin{equation}
F_j=\lambda F(1-u)+uF=F[\lambda+(1-\lambda)u].
\end{equation}
Full depletion requires $F_j\ge2uF$, or $u\le\lambda/(1+\lambda)$. In this range
\begin{equation}
RQ_t=\frac{V^2}{2\mu F^2}\,
\frac{\lambda+(1-\lambda)u}{u(1-u)^2}.
\end{equation}
Setting the logarithmic derivative to zero gives
\begin{equation}
\frac{1-\lambda}{\lambda+(1-\lambda)u}+\frac{3u-1}{u(1-u)}=0,
\end{equation}
because $-1/u+2/(1-u)=(3u-1)/[u(1-u)]$. Multiplying by both denominators and collecting terms,
\begin{equation}
2(1-\lambda)u^2+3\lambda u-\lambda=0,\qquad
u=\frac{2\lambda}{3\lambda+\sqrt{\lambda^2+8\lambda}} .
\label{eq:switch}
\end{equation}
The polynomial has the sign of the derivative and increases with $u$, so its positive root is a minimum. At the edge $u=\lambda/(1+\lambda)$ it equals $\lambda(3\lambda-1)/(1+\lambda)^2$. The root therefore lies in the fully depleted range when $\lambda\ge1/3$.

Beyond that edge only a width $w$ is depleted, with $\lambda V=2\pi Nw^2/\kappa$. Then $Q_t=Nw\propto\sqrt N\propto\sqrt{u(1-u)}$, and
\begin{equation}
RQ_t\propto u^{-1/2}(1-u)^{-3/2},\qquad
\frac{d\ln(RQ_t)}{du}=\frac{4u-1}{2u(1-u)} .
\end{equation}
For $\lambda>1/3$ this branch starts above $u=1/4$ and rises, so Eq.~\eqref{eq:switch} gives the overall minimum. For $\lambda\le1/3$ the fully depleted branch falls up to its edge and the minimum is $u=1/4$.

The optimum thus runs from $x=1/2$ for $\lambda\le1/3$ to $x=2/3$ at $\lambda=1$. Since $N\propto u(1-u)$, the greatest reduction in doping is $1-(3/16)/(2/9)=5/32$, relative to the resistance optimum.

\section{How large the effect is: a 600 V silicon layer}

Choose model inputs that represent silicon roughly: $F=0.25$ MV/cm, $\mu=1400$ cm$^2$/Vs and $\kappa=11.7$. At the resistance optimum $W=1.5\times600\ {\rm V}/(0.25\ {\rm MV/cm})=36.0\ \mu$m. A numerical search over doping, with the thickness found by integrating the field to 600 V, gives $N=2.99\times10^{14}$ cm$^{-3}$, in agreement with the formula. In the table $N$ is in $10^{14}$ cm$^{-3}$, $W$ in $\mu$m, $R$ in m$\Omega\,$cm$^2$ and the products in $\Omega\,$nC; $Q_t$ is taken at 600 V.

\begin{center}
\begin{tabular}{cccccc}
$x$ & $N$ & $W$ & $R$ & $RQ_d$ & $RQ_t$\\ \hline
0.100 & 0.64 & 25.3 & 176.0 & 4.56 & 45.6\\
0.300 & 1.72 & 28.2 & 73.3 & 5.70 & 19.0\\
0.500 & 2.53 & 32.0 & 56.5 & 7.31 & 14.6\\
0.667 & 2.99 & 36.0 & 53.6 & 9.26 & 13.9\\
1.000 & 3.37 & 48.0 & 63.5 & 16.5 & 16.5
\end{tabular}
\end{center}

Moving from $x=2/3$ to $x=1/2$ raises $R$ by 5\% and lowers $RQ_d$ by 21\%. Going on to $x=0.1$ brings $RQ_d$ near its bound of 4.11 $\Omega\,$nC, but needs 3.3 times the area of the resistance optimum at the same device resistance. There $RQ_t$ is also 3.3 times its value at $x=2/3$, because $Q_t$ stays at 0.259 $\mu$C/cm$^2$.

For switching at 400 V, $\lambda=2/3$ and Eq.~\eqref{eq:switch} reduces to $u^2+3u-1=0$. Thus $u=0.303$ and $x=0.606$. The charge is $0.259\,(2/3+0.303/3)=0.199\ \mu$C/cm$^2$, and with $R=53.97$ m$\Omega\,$cm$^2$ the product is 10.7 $\Omega\,$nC. Doping is 5\% below the resistance optimum, but the product improves by only 0.7\%: the minimum is shallow.

\section{What real layers change}

The fixed peak field is the weakest assumption, since avalanche depends on the whole field profile. Consider a rough silicon ionization rate $\alpha=aE^7$, equal to 0.110 per $\mu$m at 0.25 MV/cm, with breakdown at $\int_0^W\alpha\,dz=1$. At fixed peak field this integral is
\begin{equation}
aF^7W\int_0^1(1-xs)^7ds=aF^7W\,\frac{1-(1-x)^8}{8x}.
\end{equation}
It is 0.74 at $x=2/3$, but about 1.2 at $x=0.3$, 2.0 at $x=0.1$ and 2.6 in the flat-field limit. By this criterion the two lightest layers in the table would break down before 600 V. The single-rate fit is lenient: with separate electron and hole rates (van Overstraeten--de Man coefficients) all five layers break down earlier, from about 490 V at $x=0.1$ to about 560 V at $x=1$, so 0.25 MV/cm is an optimistic input.

Let the peak field instead adjust so that the integral is one at 600 V. Equation~\eqref{eq:donor} still gives $RQ_d=W^2/\mu$, and Hölder's inequality gives
\begin{equation}
V=\int_0^W E\,dz\le W^{6/7}\left(\int_0^W E^7dz\right)^{1/7}
=W^{6/7}a^{-1/7},
\end{equation}
with equality for a flat field. The flat field therefore remains the thinnest choice, and the preference for light doping survives. Its benefit shrinks: the flat layer is 28.2 $\mu$m thick at 0.213 MV/cm, while the resistance optimum moves to $x=0.75$, with 36.2 $\mu$m and 0.265 MV/cm. The ratio of $RQ_d$ between them is $(36.2/28.2)^2=1.65$ instead of 2.25. With the separate electron and hole rates the thicknesses grow by 11--12\%, to about 31 and 41 $\mu$m at 0.19 and 0.24 MV/cm, while the optimal $x$ stays near 0.75 and the ratio becomes 1.68. The optimum of $RQ_t$ at full voltage becomes $x=0.73$, slightly lighter than that of $R$, because the permitted field, and with it $Q_t$, now varies with doping.

At fixed current density the limit $N\to0$ also leaves the ohmic regime. At 20 A/cm$^2$ and a saturation speed of $10^7$ cm/s, the required drift speed is 4\% of saturation at $x=2/3$ but reaches it at $x=0.019$. Departures set in earlier, from two opposing effects. The bending of the velocity curve $v=\mu E/[1+(\mu E/v_s)^\beta]^{1/\beta}$ raises the on-state voltage. Space-charge injection lowers it where electrons enter from the n-type contact, as in a Schottky diode; in a forward-conducting MOSFET that contact collects them. In a drift-only estimate with $\beta\approx1.1$, as fitted to silicon, the voltage lies about 3\% above $JR$ at $x=2/3$. With injection it lies 13\% above at $x=0.1$ and 3\% below at $x=0.03$; without injection it lies 17\% above and more than twice $JR$. The figures depend on $\beta$: with $\beta=2$ and injection they are 1\% and 20\% below. Diffusion from the injecting contact lowers them by a further 1 to 5 points: with $\beta\approx1.1$ the voltage is then about 2\% above $JR$ at $x=2/3$, 10\% above at $x=0.1$ and 8\% below at $x=0.03$. At this current $V_{\rm on}Q_d/J$ has a minimum near $x=0.1$ to 0.15 without injection and falls below the ohmic bound with it. A built-in voltage of 0.8 V already depletes 5\% of the layer at the resistance optimum, and all of it below $x=0.003$; it lowers the 400 V charge by about 4\%, to 0.19 $\mu$C/cm$^2$, and moves that optimum to $x=0.61$. Heating to 400 K roughly doubles $R$; a common mobility factor leaves the optima in place. At the resistance optimum doping lowers the mobility by about 2\%, and intrinsic carriers at 400 K amount to about 2\% of the donors. Band-to-band tunnelling, with an exponent of roughly 80 to 150 depending on the barrier model, and degeneracy are negligible. At a 0.8 eV Schottky contact, tunnelling near the barrier top raises the small reverse leakage two- to threefold in a WKB estimate. Silicon's anisotropic valleys give an isotropic low-field mobility by cubic symmetry.

These numbers describe a plain, uniformly doped silicon layer. Superjunction devices, which balance donor and acceptor columns, break the one-dimensional field profile and lie outside the model. For wide-gap layers the values of $x$ carry over only under the stated assumptions, which hold less well at their higher doping. With rough inputs for 600 V 4H-SiC the mobility is about 20\% below its lightly doped value and about 15\% of the donors are not ionized in the on state, which moves the resistance optimum to $x\approx0.6$. At fixed $V$, $\mu$ and $\kappa$, a higher permitted field lowers $R$ as $F^{-3}$ and $RQ_d$ as $F^{-2}$. In a wide-gap Schottky diode leakage rather than avalanche can set that field: a rough WKB estimate for a 1.2 eV barrier on SiC at 300 K gives a tunnelling current of order $10^{-3}$ A/cm$^2$ at 2 MV/cm and 0.1 A/cm$^2$ at 2.5 MV/cm.

\section{Choosing the doping}

First decide which charge matters. For the charge drawn from the circuit, use $Q_t$ at the actual switching voltage. Under the fixed-field assumptions, $x$ then lies between $1/2$ and $2/3$, and designing for least resistance costs little. For $\lambda\le1/3$, where the two optima lie furthest apart, comparing $u^{-1/2}(1-u)^{-3/2}$ at $u=1/3$ and $u=1/4$ shows that it raises $RQ_t$ by only 3\%. If the loss follows the stored energy $\int V\,dQ$ rather than the charge, as when a single switch discharges its own capacitance, the optimum of $R$ times that energy runs from $x=1/2$ at $\lambda=1/4$ through 0.68 at $\lambda=2/3$ to 0.77 at $\lambda=1$, and the least-resistance design again costs about 3\% or less. These small costs hold when the drift layer dominates the resistance. A fixed series resistance $R_s$ from channel or substrate pushes the optimum of $(R+R_s)Q_t$ below full voltage to lighter doping. With $R_s=R_{\min}$ it lies at $x=0.55$ for $\lambda=2/3$ and at 0.34 for $\lambda=1/4$, where the least-resistance design costs 10\%. With $R_s=5R_{\min}$ it lies at 0.41 and 0.19, and that cost reaches 28\% at $\lambda=1/4$. These values assume the fixed peak field, which the layers at 0.34 and 0.19 could not hold (ionization integrals 1.1 and 1.6). With the field set by the $E^7$ avalanche criterion the optima are about 0.60 and 0.40 for $R_s=R_{\min}$ and 0.38 and 0.22 for $R_s=5R_{\min}$, the costs at $\lambda=1/4$ are 8\% and 33\%, and the optimum at full voltage also moves, from 0.73 to 0.70 and 0.54. This matters for 600 V SiC, whose drift layer contributes, with rough inputs, only about 0.1 m$\Omega\,$cm$^2$ at a permitted field of 2.5 MV/cm and about 0.2 m$\Omega\,$cm$^2$ at 2 MV/cm.

If the donor charge itself is the concern, set a largest acceptable area factor $\rho=R/R_{\min}$ and take the solution below $x=2/3$ of
\begin{equation}
x\left(1-\frac{x}{2}\right)^2=\frac{8}{27\rho}.
\end{equation}
Since $RQ_d$ rises with $x$, this is the best layer within the area limit. A factor of 1.05 gives $x$ close to $1/2$ at fixed peak field. With the field set by avalanche the same factor gives $x\approx0.60$, $x=1/2$ costs 16\% in $R$, and the optimum of $RQ_t$ lies between about 0.62 and 0.73. Before adopting a lighter layer, recompute its permitted peak field from the ionization integral and check that it can carry the on-state current.

\section*{Values computed for the example and the checks}
\begin{verbatim}
INPUTS (rough silicon values)
voltage 600 V; peak field 0.25 MV/cm
mobility 1400 cm2/Vs; relative permittivity 11.7
FIXED PEAK FIELD; Qd donor, Qt terminal charge at 600 V
x, N[1e14/cm3], W[um], R[mOhm cm2], Qd[uC/cm2],
   R*Qd[Ohm nC], R*Qt[Ohm nC], area factor R/Rmin
0.100 0.640 25.26 176.02 0.0259
   4.559 45.588 3.283
0.300 1.717 28.24 73.29 0.0777
   5.695 18.982 1.367
0.500 2.526 32.00 56.48 0.1295
   7.314 14.629 1.053
0.667 2.993 36.00 53.62 0.1727
   9.257 13.886 1.000
1.000 3.368 48.00 63.54 0.2590
   16.457 16.457 1.185
numerical resistance optimum N 2.9934 1e14/cm3
terminal charge at 600 V 0.2590 uC/cm2
zero-doping limit: W 24.00 um
zero-doping limit: R*Qd 4.114 Ohm nC
R*Qd at resistance optimum / limit 2.2500
SWITCHING AT 400 V: optimum x 0.6056
N 2.844 1e14/cm3; W 34.42 um
R 53.97 mOhm cm2; Qt 0.1988 uC/cm2
R*Qt 10.728 Ohm nC
N / resistance-optimum N 0.9500
R*Qt saving over resistance optimum 0.664 %
AVALANCHE CHECK (rough seventh-power rate)
ionization integral at 0.25 MV/cm, x=2/3: 0.741
ionization integral at 0.25 MV/cm, x->0: 2.637
resistance optimum x 0.7499; peak 0.2651 MV/cm
its thickness 36.21 um
flat field 0.2127 MV/cm; W 28.21 um
optimum x for R*Qt at full voltage 0.7272
OTHER NEGLECTED EFFECTS (at resistance optimum)
depleted at zero bias (0.8 V): 5.16 %
x below which zero bias depletes all: 0.00266
J 20 A/cm2; saturation speed 1.0e+07 cm/s
J/(q N v_sat) 0.0417; equals 1 at x 0.0187
mobility loss from doping 1.60 %
resistance factor at 400 K 1.995
intrinsic/donor density at 400 K 0.0165
tunnelling exponent 144.8
donor/band-edge state density 1.07e-05
\end{verbatim}
